# Why Random Sheet Charges Diverge Logarithmically and Random Dipoles Do Not

## The situation

An electron in the channel of a transistor lies a nanometre or two below the interface between silicon dioxide and a high-k oxide. That interface carries stray charges, and it also carries dipoles where the bonding changes from one oxide to the other. Both are scattered at random, so the electron's energy differs from place to place and from device to device. If the potentials of bare charges are added over a larger and larger interface, the variance of the energy keeps growing. For dipoles it settles to a limit. The question is what property of the sources makes the difference, and how much of it survives in a real gate stack.

The algebra uses atomic units. The sources lie in a plane, inside a disc of radius $R$, in a uniform medium of dielectric constant $\kappa$. Their positions are independent and uniform, with mean areal density $n$. The potential $\phi$ is taken at distance $z>0$ from the plane, on the axis of the disc. "Variance" means the variance over many samples prepared in the same way. No gate or mobile carrier screens the sources until a later section.

## The sum over independent sources

Let one source at position $\mathbf r$ produce the potential $v(\mathbf r)$. Its strength, sign or orientation may be random, and $\langle\dots\rangle$ averages over these. Divide the plane into small cells of area $dA$. A cell holds one source with probability $n\,dA$ and is otherwise empty; double occupation is of order $dA^2$. The variance of its contribution is

$$
n\,dA\,\langle v^2\rangle-(n\,dA\,\langle v\rangle)^2 .
$$

The second term is of order $dA^2$. There are of order $1/dA$ cells, so these terms sum to zero as $dA\to0$. The cells are independent and their variances add:

$$
\mathrm{Var}\,\phi=n\int d^2r\,\langle v^2(\mathbf r)\rangle .
$$

The mean is a different integral, $n\int d^2r\,\langle v\rangle$. The variance contains $v^2$, so giving the charges random signs removes the mean but leaves the variance as it was.

This already permits an estimate. A ring between $r$ and $2r$ has an area of order $r^2$ and holds about $nr^2$ sources, a number that fluctuates by about $\sqrt n\,r$. A distant charge acts as $1/r$, so the ring's fluctuation is about $\sqrt n\,r\times 1/r=\sqrt n$, whatever the radius. Each doubling of the sample adds the same variance, and the number of doublings is a logarithm. A dipole acts at most as $1/r^2$, so its ring contributes about $\sqrt n/r$. Successive rings then add a convergent geometric series.

## First contribution: charges

A charge $Q$ at radius $r$ gives $v=Q/(\kappa\sqrt{r^2+z^2})$. With $u=r^2$, so that $2\pi r\,dr=\pi\,du$,

$$
\mathrm{Var}\,\phi=\frac{\pi n\langle Q^2\rangle}{\kappa^2}\int_0^{R^2}\frac{du}{u+z^2}
=\frac{\pi n\langle Q^2\rangle}{\kappa^2}\ln\!\left(1+\frac{R^2}{z^2}\right).
$$

For $R\gg z$ the logarithm is $2\ln(R/z)$, and each decade of $R$ adds $2\pi n\langle Q^2\rangle\ln10/\kappa^2$. The distance $z$ limits the contribution of near charges; nothing in this model limits that of far ones.

For charges of one sign the mean is

$$
\bar\phi=\frac{nQ}{\kappa}\int_0^R\frac{2\pi r\,dr}{\sqrt{r^2+z^2}}
=\frac{2\pi nQ}{\kappa}\left(\sqrt{R^2+z^2}-z\right),
$$

which grows linearly in $R$. A uniform neutralizing background cancels this mean, but it does not fluctuate and so leaves the variance unchanged.

## Second contribution: dipoles

Let a dipole have component $p_z$ along the normal, pointing towards the observer, and $p_\parallel$ in the plane. If $\theta$ is the angle between the in-plane component and the in-plane direction to the observer,

$$
v=\frac{p_z z+p_\parallel r\cos\theta}{\kappa(r^2+z^2)^{3/2}} .
$$

Positions are spread evenly in azimuth, so $\cos\theta$ averages to zero and $\cos^2\theta$ to $1/2$, even if all dipoles are aligned. The cross term in $v^2$ vanishes, leaving

$$
\mathrm{Var}\,\phi=\frac{\pi n}{\kappa^2}\int_0^{R^2}du\,
\frac{\langle p_z^2\rangle z^2+\tfrac12\langle p_\parallel^2\rangle u}{(u+z^2)^3}.
$$

The two integrals are

$$
\int_0^{R^2}\!\frac{z^2\,du}{(u+z^2)^3}=\frac{1}{2z^2}\left[1-\frac{1}{(1+R^2/z^2)^2}\right],
$$

$$
\int_0^{R^2}\!\frac{u\,du}{(u+z^2)^3}=\frac{1}{2z^2}\left(\frac{R^2}{R^2+z^2}\right)^2 .
$$

The second follows from $\frac{d}{du}\left[u/(u+z^2)\right]^2=2z^2u/(u+z^2)^3$. As $R\to\infty$ both tend to $1/(2z^2)$, and

$$
\mathrm{Var}\,\phi\to\frac{\pi n}{\kappa^2z^2}\left[\frac{\langle p_z^2\rangle}{2}+\frac{\langle p_\parallel^2\rangle}{4}\right].
$$

The missing part falls as $R^{-4}$ for normal dipoles and as $R^{-2}$ for in-plane ones. The normal dipole does better than the ring estimate because its potential at large $r$ is $p_zz/r^3$.

The condition of finite distance matters. The standard deviation grows as $1/z$ when the observer approaches the plane, because a point dipole can then lie arbitrarily close. This is a divergence at short range, separate from the question of sample size.

## From charge to dipole by changing one length

The two results are ends of one formula. Give each charge $Q$ at distance $a$ from the observer's plane a partner $-Q$ on the same normal, at distance $b>a$ on the same side. In an infinite sample,

$$
\mathrm{Var}\,\phi=\frac{\pi nQ^2}{\kappa^2}\int_0^\infty\! du\left[\frac1{u+a^2}+\frac1{u+b^2}-\frac{2}{\sqrt{(u+a^2)(u+b^2)}}\right].
$$

Differentiation shows that $2\ln(\sqrt{u+a^2}+\sqrt{u+b^2})$ is an antiderivative of $1/\sqrt{(u+a^2)(u+b^2)}$. The antiderivative of the bracket is therefore

$$
\ln(u+a^2)+\ln(u+b^2)-4\ln\!\left(\sqrt{u+a^2}+\sqrt{u+b^2}\right).
$$

At large $u$ this tends to $2\ln u-4\ln(2\sqrt u)=-4\ln2$: the logarithms of $u$ cancel. At $u=0$ it is $2\ln(ab)-4\ln(a+b)$. Subtracting,

$$
\mathrm{Var}\,\phi=\frac{2\pi nQ^2}{\kappa^2}\ln\frac{(a+b)^2}{4ab}.
$$

Let $d=b-a$. Since $(a+b)^2=4ab+d^2$, the logarithm is $\ln(1+d^2/4ab)$. For $d\ll a$ it is $d^2/4a^2$, and the variance becomes $\pi n(Qd)^2/(2\kappa^2a^2)$, the normal-dipole result with $p_z=Qd$. For $b\gg a$ the logarithm becomes $\ln(b/4a)$. The pair length has taken the place of the sample radius. At distances well below $b$ the near charge acts almost as if it were alone; well beyond $b$ its partner nearly cancels it.

## The same contest by wavelength

A sheet charge varying with in-plane wavevector $k$ has a potential that decays as $e^{-k|z|}$ on both sides. The jump in its normal derivative fixes the amplitude through $2\kappa k\,v_k=4\pi Q$ at the sheet, so at distance $z$

$$
v_k=\frac{2\pi Q}{\kappa k}e^{-kz},\qquad
\mathrm{Var}\,\phi=n\int\frac{d^2k}{(2\pi)^2}|v_k|^2=\frac{2\pi nQ^2}{\kappa^2}\int\frac{dk}{k}e^{-2kz}.
$$

Independent charges have equal fluctuation strength at all wavelengths, and the Coulomb factor $1/k$ amplifies the long ones. A sample of size $R$ cuts the integral off near $k\sim1/R$, which restores the logarithm. A normal dipole is the derivative of a charge with respect to its height, which supplies a factor $k$:

$$
v_k=\frac{2\pi p_z}{\kappa}e^{-kz},\qquad
\mathrm{Var}\,\phi=\frac{2\pi np_z^2}{\kappa^2}\int_0^\infty k\,e^{-2kz}dk=\frac{\pi np_z^2}{2\kappa^2z^2}.
$$

## Which neutrality counts

Suppose the disc contains $N=\pi R^2n$ charges, half $+Q$ and half $-Q$, each placed independently. The sample is neutral. With $g=1/\sqrt{r^2+z^2}$, each charge contributes $Q^2(\langle g^2\rangle-\langle g\rangle^2)/\kappa^2$ to the variance. The disc averages are

$$
\langle g^2\rangle=\frac{\ln(1+R^2/z^2)}{R^2},\qquad
\langle g\rangle=\frac{2(\sqrt{R^2+z^2}-z)}{R^2}.
$$

Multiplying by $N$,

$$
\mathrm{Var}\,\phi=\frac{\pi nQ^2}{\kappa^2}\left\{\ln\!\left(1+\frac{R^2}{z^2}\right)-4\left[\sqrt{1+\frac{z^2}{R^2}}-\frac zR\right]^2\right\}.
$$

For large $R$ the constraint subtracts a constant, 4, from the logarithm and leaves its growth intact. Large patches within the sample still carry a net charge of either sign.

Now remove those patches without using dipoles. Put one charge of a single sign in each cell of a square grid with side $s$, at a random point of its cell. The number of charges no longer fluctuates; only positions do. Across a distant cell $v$ is nearly linear, and a coordinate uniform over length $s$ has variance $s^2/12$. The cell therefore contributes $s^2|\nabla v|^2/12\propto r^{-4}$, and the sum over the plane converges.

For $s=z=Q=\kappa=1$, I integrated over each cell with a six-by-six Gauss rule and summed over a square. Doubling its half-width from 40 to 80 raises the variance of independent charges from 23.87 to 28.23. With one charge per cell it stays at 0.128. The logarithm thus needs both a $1/r$ potential and a net charge that fluctuates freely over large areas.

## What can be seen inside one sample

Part of the variance is an offset shared by a whole region, which an electron confined there cannot detect. Consider instead the difference between two points a distance $\rho$ apart, both at height $z$, in an infinite sheet. Each wave acquires the factor $|1-e^{i\mathbf k\cdot\boldsymbol\rho}|^2$, whose angular average is $2[1-J_0(k\rho)]$, with $J_0$ the Bessel function. Hence

$$
\mathrm{Var}(\Delta\phi)=\frac{4\pi nQ^2}{\kappa^2}I(2z),\qquad
I(c)=\int_0^\infty\frac{dk}{k}e^{-ck}[1-J_0(k\rho)].
$$

Differentiating under the integral and using $\int_0^\infty e^{-ck}J_0(k\rho)\,dk=1/\sqrt{c^2+\rho^2}$ gives $I'(c)=-1/c+1/\sqrt{c^2+\rho^2}$. Since $I\to0$ as $c\to\infty$, integration yields $I=\ln\{[c+\sqrt{c^2+\rho^2}]/2c\}$, and

$$
\mathrm{Var}(\Delta\phi)=\frac{4\pi nQ^2}{\kappa^2}\ln\frac{1+\sqrt{1+\rho^2/4z^2}}{2}.
$$

This is finite for any fixed $\rho$, but grows as $\ln(\rho/4z)$ at large separation. The logarithm is therefore more than an arbitrary zero of energy.

## Weighing the two in numbers

Take rough values in the regime of an HfO$_2$/SiO$_2$/Si stack: 2 nm of HfO$_2$, 1 nm of SiO$_2$, and electrons 1 nm deep in the silicon, so $z=2$ nm. The charges are $\pm e$ at $10^{12}$ cm$^{-2}$. The dipoles are normal, with charges $\pm e$ a distance $d=0.1$ nm apart, at $10^{14}$ cm$^{-2}$. The rounded dielectric constants are 20, 4 and 12. The uniform model uses $\kappa=(20+12)/2=16$, because the thin SiO$_2$ layer hardly affects the long-wavelength field of charges at its upper surface. For dipoles inside that layer the same $\kappa$ serves only as a common reference, and the layers are put in later.

In practical units $e^2/4\pi\varepsilon_0=1.440$ eV nm, so the energy scale is $1.440/(16\times2)=0.0450$ eV. For the charges $nz^2=0.04$. At $R=1000$ nm the standard deviation is

$$
\sigma=0.0450\,\sqrt{\pi(0.04)\ln(1+500^2)}\ \text{eV}=0.056\ \text{eV}.
$$

For the dipoles $nd^2=0.01$, and the infinite-sample limit is

$$
\sigma=0.0450\,\sqrt{\tfrac{\pi}{2}(0.01)}\ \text{eV}=0.0056\ \text{eV}.
$$

| $R$ (nm) | charges (eV) | dipoles (eV) |
|---|---|---|
| 10 | 0.029 | 0.0056 |
| 100 | 0.045 | 0.0056 |
| 1000 | 0.056 | 0.0056 |
| 10000 | 0.066 | 0.0056 |

Each decade adds about $1.17\times10^{-3}$ eV$^2$ to the charge variance. The standard deviation grows only as the square root of a logarithm, so the divergence is slow. The dipoles have converged by 10 nm. Halving $z$ to 1 nm at the same $\kappa$ doubles their value to 0.011 eV. Between points in one infinite sheet, the rms energy difference due to charges is 0.025 eV at 10 nm and 0.070 eV at 1000 nm.

## What a real stack changes

**The gate.** A metal gate a distance $h=2$ nm above the charges gives each an opposite image $2h$ above it. This is the pair problem with $a=2$ nm and $b=6$ nm, for which $(a+b)^2/4ab=4/3$. In the uniform medium,

$$
\sigma=0.0450\,\sqrt{2\pi(0.04)\ln(4/3)}\ \text{eV}=0.012\ \text{eV},
$$

for any large sample. An ungated disc of radius 1.76 nm (17.6 angstrom) would give the same variance. The gate has turned every charge into a dipole.

**The carriers.** Treat the channel as a thin sheet in which a potential $\phi_k$ induces the charge density $-\Pi\phi_k$. This adds $-2\pi\Pi\phi_k/(\kappa k)$ to the potential in the sheet, so

$$
\phi_k=\frac{\phi_k^{\rm ext}}{1+k_s/k},\qquad k_s=\frac{2\pi\Pi}{\kappa}.
$$

At small $k$ the new factor is $k/k_s$, which cancels the Coulomb $1/k$. Carriers alone therefore also remove the divergence.

**The layers.** To include the three dielectrics, I matched the potential and the normal displacement at each interface for every $k$, then integrated over $k$ numerically. The carriers have density $5\times10^{12}$ cm$^{-2}$, in-plane mass $0.19$ electron masses and two valleys at 300 K, and all are taken to be in the lowest subband. This is a simplification: in a (100) inversion layer at this density and temperature, with a depletion charge of $1$ to $4\times10^{12}$ cm$^{-2}$, the lowest subband holds about 60 to 85 per cent of the electrons at a mean depth of 1.2 to 1.4 nm. Their response is then 0.70 of the fully degenerate value. The dipole's positive end is at the HfO$_2$/SiO$_2$ interface and its negative end lies in the SiO$_2$.

| included with the layers | charges (eV) | dipoles (eV) |
|---|---|---|
| gate | 0.009 | 0.026 |
| gate and carriers | 0.002 | 0.008 |

The order of the two sources is now reversed: at these densities, with a hundred dipoles per charge, dipoles inside the SiO$_2$ give the larger fluctuation. Their position matters. Placed just inside the HfO$_2$, where the dielectric constant is larger, the same dipoles give only 0.005 eV with the gate and 0.0015 eV with gate and carriers, less than the charges. Convergence with sample size does not imply a small value.

The long-wavelength limit shows why the dipoles gain. A dipole layer inside SiO$_2$ makes a potential step of magnitude $S=4\pi np_z/\kappa_{\rm ox}$, set by the local constant 4 rather than 16. Without a gate, continuity of displacement requires the potentials on the two sides to have opposite signs and magnitudes in inverse ratio to the outer constants. The silicon side receives $S\times20/(20+12)$. In the uniform model it would receive half of $4\pi np_z/16$, which is five times less. At the finite wavelengths that matter here the gain is smaller: the layers without a gate give 0.022 eV. A gate pins the upper side at long wavelength, so the silicon receives all of $S$. This explains why the gate raises the dipole fluctuation while it suppresses that of the charges.

**The smaller corrections.** In the uniform model the dipole's finite length, with its lower end nearer the channel, changes 0.0056 to 0.0058 eV. If dipoles fill a fraction $f=1/7$ of fixed sites, the variance of a site's occupation is $f(1-f)$ instead of $f$, which lowers the result to 0.0052 eV. With gate and layers, moving the electron from 0.5 to 1.5 nm deep changes the charge result from 0.010 to 0.008 eV.

Set beside a real device, the layer thicknesses and charge density are ordinary rough values. The dipole layer is a strong one: if all dipoles are aligned, the mean step is 0.11 eV with $\kappa=16$ but four times that with the SiO$_2$ constant. For charges, the most serious of the simplifications examined here is the absence of screening: gate, layers and carriers together reduce the 1000 nm value from 0.056 to about 0.002 eV. For dipoles inside the SiO$_2$, the uniform medium is just as serious a simplification: the layers raise their value by a factor of about four, and the carriers lower it by about three. All the values with carriers rest on a linear, long-wavelength response. Linearity depends on the screened potential, which is what the carriers feel. The gated fluctuation before screening is 0.34 of $kT$ for charges and about $kT$ for dipoles inside the SiO$_2$, but after screening it is only about 0.1 and 0.3 of $kT$, so linearity is reasonable for both. The long-wavelength form overestimates the response: its fall at wavevectors near and above twice the Fermi wavevector, about 0.8 nm$^{-1}$, raises the screened values by roughly 8 per cent for charges and 14 per cent for dipoles. If the charges all had one sign and all their flux crossed the SiO$_2$, the mean field would be 0.45 MV/cm, well below a rough breakdown field of 10 MV/cm. Between the two ends of aligned dipoles the same estimate gives 45 MV/cm. That field spans only 0.1 nm, a distance over which neither a breakdown field nor a bulk dielectric constant is well defined, so the dipole values are model estimates tied to the assumed potential step. Charge exchange by tunnelling is left out. So are the higher subbands. They raise the total response, which could lower the values with carriers by at most about a third if all carriers stayed at the same depth. They lie deeper, however, and with their intrasubband response alone the net change is only a few per cent. The spread of the wavefunction in depth, also left out, weakens the screening: for a mean depth of 1 nm it raises those values by roughly 20 to 30 per cent. With self-consistent wavefunctions, several subbands and the wavevector-dependent response taken together, the values with gate and carriers become about 0.003 eV for charges and 0.010 eV for dipoles inside the SiO$_2$, in the same order as before.

The logarithmic divergence therefore belongs to independent charges without screening. In a gated stack the sample size drops out once it greatly exceeds the distances to the gate and the channel, and which source matters more depends on the densities, strengths and positions of the sources as well as on the thicknesses and dielectric constants of the layers.

Numerical values quoted here were computed with a short program.
